\section*{When Autocatalytic Initial Oxidation of Silicon Gives a Sigmoidal Uptake Curve, part 2}

When does the uptake curve of the first oxide layer on silicon have an inflection, and what does this reveal about catalysis by oxide already present? Let $\theta$ be the oxidized fraction of the first layer; a full layer, $\theta=1$, holds two oxygen atoms per surface silicon atom. Times are in seconds, gas pressures $P$ in Torr and temperatures in kelvin.

At constant pressure and surface temperature, the mean-field law for an initially bare surface without loss of oxide is
\[
\frac{d\theta}{dt}=f(\theta)=(k_0+k_1\theta)(1-\theta),\qquad \theta(0)=0,
\]
with uncatalysed constant $k_0>0$, catalytic constant $k_1$ and $K=k_0+k_1>0$. Its slope is $f'(\theta)=k_1-k_0-2k_1\theta$, and its solution is
\begin{equation}
\theta(t)=\frac{k_0\left(1-e^{-Kt}\right)}{k_0+k_1e^{-Kt}} .
\label{eq:solution}
\end{equation}
The curve is sigmoidal if and only if $k_1>k_0$. The inflection, where the rate peaks, is then at $\theta^*=(k_1-k_0)/(2k_1)$ and $t^*=\ln(k_1/k_0)/K$. With $r=k_1/k_0$ and $\rho$ the ratio of the peak rate to the initial rate, either measured quantity gives $r$ when $r>1$:
\begin{equation}
r=\frac{1}{1-2\theta^*},\qquad
r=2\rho-1+2\sqrt{\rho(\rho-1)} .
\label{eq:inverse}
\end{equation}

The example is Si(001) at 873 K in $1.0\times10^{-7}$ Torr of O$_2$, with the gas at 300 K. An O$_2$ molecule arriving at a vacant site reacts with probability $s_0+s_1\theta$, where $s_0=0.01$ and $s_1=0.10$ are model values. A reaction probability $s$ corresponds to a rate constant $sF/N_{\rm Si}$, with O$_2$ flux $F=3.585\times10^{13}$ cm$^{-2}$s$^{-1}$ and surface silicon density $N_{\rm Si}=6.783\times10^{14}$ cm$^{-2}$. Hence $k_0=5.29\times10^{-4}$ s$^{-1}$, $k_1=10\,k_0=5.29\times10^{-3}$ s$^{-1}$ and $K=5.81\times10^{-3}$ s$^{-1}$. The inflection is at $\theta^*=0.45$ and $t^*=396$ s, with peak rate $1.60\times10^{-3}$ s$^{-1}$.

\subsection{Loss of oxide by SiO desorption}

At high temperature and low pressure, oxide is also removed as gaseous SiO. Let the loss be first order in coverage, with constant $k_{\rm d}>0$, and let $k_1>0$:
\begin{equation}
\frac{d\theta}{dt}=g(\theta)=(k_0+k_1\theta)(1-\theta)-k_{\rm d}\theta .
\label{eq:loss}
\end{equation}
This is a downward parabola with $g(0)=k_0>0$ and $g(1)=-k_{\rm d}<0$. It has one negative root and one root $\theta_{\rm s}$ between 0 and 1. The coverage rises from zero towards $\theta_{\rm s}$. Its curvature is $g'g$, with
\begin{equation}
g'(\theta)=k_1-k_0-k_{\rm d}-2k_1\theta .
\label{eq:lossslope}
\end{equation}
At $\theta_{\rm s}$ the parabola passes from positive to negative values, so $g'(\theta_{\rm s})<0$. A sign change on the way exists if and only if $g'(0)>0$. The modified criterion is
\begin{equation}
k_1>k_0+k_{\rm d},\qquad
\theta_{\rm infl}=\frac{k_1-k_0-k_{\rm d}}{2k_1}.
\label{eq:losscriterion}
\end{equation}
A loss of this first-order form acts against the sigmoid because it grows steadily with coverage from the very start. Other forms need not. A loss confined to isolated oxide, such as $k_{\rm d}\theta(1-\theta)^4$, weakens again as the layer fills, and for $k_{\rm d}=8k_0$ it produces an upward-bending stretch even with $k_1=0$.

For an estimate, take $k_{\rm d}=\nu e^{-E/(k_{\rm B}T)}$ with the rough values $E=3.4$ eV and $\nu=10^{15}$ s$^{-1}$. At 873 K this gives $k_{\rm d}=2.36\times10^{-5}$ s$^{-1}$. The inflection moves down by $k_{\rm d}/(2k_1)=0.002$, from 0.450 to 0.448. The final coverage is 0.996. To leading order its deficit is $k_{\rm d}/K=0.004$, found by setting $\theta_{\rm s}=1-\varepsilon$ in $g=0$ and keeping terms linear in the small quantities $\varepsilon$ and $k_{\rm d}$.

The effect grows steeply with temperature. If $k_0$, $k_1$ and the pressure are held fixed, the sigmoid vanishes when $k_{\rm d}=k_1-k_0$, that is, at
\begin{equation}
T_{\rm lost}=\frac{E}{k_{\rm B}\ln[\nu/(k_1-k_0)]}=989\ {\rm K}.
\label{eq:Tlost}
\end{equation}
Integration at temperatures 5 K below and 5 K above this value gave one inflection and none, respectively. The value itself is much less certain than that interval: at fixed $\nu$ it is proportional to $E$, so a change of 0.1 eV moves it by 29 K. The prefactor matters as much: \eqref{eq:Tlost} gives 1050 K for $\nu=10^{14}$ s$^{-1}$, 935 K for $10^{16}$ s$^{-1}$ and 843 K for $10^{18}$ s$^{-1}$, the last below the temperature of the example. At $T_{\rm lost}$ the layer no longer fills. With $k_1-k_0-k_{\rm d}=0$, the condition $g=0$ reduces to $k_0=k_1\theta_{\rm s}^2$, and $\theta_{\rm s}=\sqrt{0.1}=0.32$. A concave curve that saturates well below a full layer may therefore conceal strong catalysis. The numbers belong to the first-order loss assumed here. Real thin oxide decomposes largely at the edges of voids, next to bare silicon, and its loss need not be proportional to coverage.

\subsection{Growth of the second layer}

Many measurements record total oxygen and not the first layer alone. Let $y$ be the total uptake in units of a full first layer, and let a second layer grow on oxidized areas at the rate $k_2\theta$, with $k_2\ge0$. Then
\begin{align}
\frac{dy}{dt}&=f(\theta)+k_2\theta,\notag\\
\frac{d^2y}{dt^2}&=\left[f'(\theta)+k_2\right]\frac{d\theta}{dt}
=\left(k_1-k_0+k_2-2k_1\theta\right)f(\theta).
\label{eq:second}
\end{align}
The bracket is linear in $\theta$ and runs from $k_1-k_0+k_2$ to $k_2-K$. For a slow second layer, $k_2<K$, and $k_1>0$, the total uptake has an inflection if and only if $k_1+k_2>k_0$. At that moment the first-layer coverage is
\begin{equation}
\theta_{\rm infl}=\frac{k_1-k_0+k_2}{2k_1}.
\label{eq:secondinfl}
\end{equation}
This effect works in favour of a sigmoid. A second-layer reaction probability of 0.001 gives $k_2=5.29\times10^{-5}$ s$^{-1}$ and raises the inflection coverage from 0.450 to 0.455. Near the threshold the consequence is qualitative. With $k_1=0.9k_0$ and $k_2=0.2k_0$ the first layer alone has no inflection, but the total uptake has one at $\theta=0.2/1.8-0.1/1.8=0.056$. The numerical integration reproduced it.

\subsection{Gradual admission of the gas}

A valve does not establish the pressure at once. Let both rates be proportional to pressure, and let the pressure rise as $p(t)=1-e^{-t/\tau}$ times its final value. Then $d\theta/dt=p(t)f(\theta)$. With the effective time
\begin{equation}
x(t)=\int_0^t p(t')\,dt'=t-\tau\left(1-e^{-t/\tau}\right),
\label{eq:dose}
\end{equation}
which is the dose divided by the final pressure, the law becomes $d\theta/dx=f(\theta)$. The solution is \eqref{eq:solution} with $t$ replaced by $x$. In real time, however, the curvature is
\begin{equation}
\frac{d^2\theta}{dt^2}=\frac{dp}{dt}f+p\,f'\,\frac{d\theta}{dt}
=f\left(\frac{dp}{dt}+p^2f'\right).
\label{eq:ramp}
\end{equation}
At $t=0$ one has $p=0$ and $dp/dt=1/\tau>0$, so the curve starts with upward curvature for any $k_1$. At late times $dp/dt\to0$, $p\to1$ and $f'\to-K$, so the curvature is negative. An inflection must occur in between, even without catalysis.

For $\tau=5$ s the true inflection of the example is delayed by 5.0 s, and its coverage remains 0.450. For $k_1=0.5k_0$, with the same $k_0$, a false inflection appears at 33 s and a coverage of 0.015. The time can be understood from \eqref{eq:ramp}. With $p\simeq1$ and the small term $2k_1\theta$ neglected, it requires $e^{-t/\tau}/\tau=k_0-k_1=2.64\times10^{-4}$ s$^{-1}$, whence $t=33$ s. Its low coverage is a warning but no proof, since a true inflection also lies low when $k_1$ is only slightly above $k_0$. Plotting against the dose at the sample removes the false inflection and keeps a true one, provided that both rates are proportional to pressure.

That proviso can be checked. If it holds and desorption is negligible, $r$ and $\theta^*$ do not depend on the final pressure at fixed temperature, and curves taken at different pressures coincide when plotted against dose. If catalysis proceeds through a mobile surface species whose density depends on pressure in another way, $r$ and $\theta^*$ can vary with pressure.

\subsection{Clustering of the oxide}

The mean-field term $k_1\theta(1-\theta)$ counts pairs of vacant and oxidized sites as if they were placed at random. If oxide helps its nearest neighbours alone, the count must be made locally. Let $n_i$ be 1 for an oxidized site and 0 for a vacant one, and let the rate at a vacant site be $k_0$ plus $k_1$ times the oxidized fraction of its four neighbours on a square lattice. Averaging over the lattice, with $i$ and $j$ neighbours,
\begin{align}
\frac{d\theta}{dt}&=k_0(1-\theta)+k_1\langle(1-n_i)n_j\rangle\notag\\
&=k_0(1-\theta)+k_1\left(\theta-\langle n_in_j\rangle\right)
=f(\theta)-k_1C,
\label{eq:cluster}
\end{align}
where $C=\langle n_in_j\rangle-\theta^2$ measures the correlation of neighbours. Growth next to existing oxide makes neighbouring sites oxidized together more often than random placement would, so $C$ is positive. This lowers the rate, because oxide surrounded by oxide has no vacant site to help.

The onset of the sigmoid survives in part. On a bare surface $\langle n_in_j\rangle=0$. Its time derivative also vanishes at $t=0$, since a pair is completed at a rate proportional to the number of sites already oxidized. The first line of \eqref{eq:cluster} then gives the initial curvature $(k_1-k_0)k_0$, as in the mean field. If $k_1>k_0$, the rate rises at first, and it must fall to zero as the layer fills. The condition $k_1>k_0$ thus remains sufficient for a rate maximum at $t>0$. This argument does not show that it remains necessary.

The position of the maximum does change. A simulation on $400\times400$ sites with the constants of the example gave the following peaks:
\begin{center}
\begin{tabular}{lccc}
catalysing sites & coverage & rate (s$^{-1}$) & time (s)\\
random partners & 0.45 & $1.60\times10^{-3}$ & 397\\
nearest neighbours & 0.41 & $1.26\times10^{-3}$ & 420
\end{tabular}
\end{center}
Random partners, drawn afresh at each time step, reproduce the mean-field result. This tests the law from its microscopic meaning. With nearest neighbours the peak rate is 21\% lower than with random partners, and the peak comes about 5\% later. The maximum is flat, and its time is uncertain by a few seconds through sampling noise and the finite time step; in continuous time it lies near 416 s. At $\theta=0.41$ the mean-field rate is $1.59\times10^{-3}$ s$^{-1}$, so \eqref{eq:cluster} gives $C=(1.59-1.26)\times10^{-3}/(5.29\times10^{-3})=0.06$. The shift to lower coverage also says something about the correlation. Setting the derivative of \eqref{eq:cluster} with respect to $\theta$ to zero gives $f'=k_1\,dC/d\theta$ at the new peak. The simulated peak lies below $\theta^*$, where $f'$ is positive, so $C$ must still be growing with coverage there.

Read with the mean-field formulas, the peak of the clustered curve underestimates catalysis. The inflection coverage 0.41 gives $r=1/0.18=5.6$. The rate ratio $1.26\times10^{-3}/(5.29\times10^{-4})=2.38$ gives $r=7.4$ by \eqref{eq:inverse}. The true value is 10. The disagreement between the two estimates is itself useful, since in the mean-field model they must coincide.

\subsection{Relation to real silicon surfaces}

Island growth of oxide and sigmoidal uptake on Si(001) are known from conditions near the border to SiO desorption. The example lies on the oxide side of that border: with the rough loss constant used here, the sigmoid would vanish at a temperature 116 K higher, a margin that a prefactor larger by a factor of 1000 would remove. The model does not reproduce the trend seen in experiments, where uptake is Langmuir-like at lower temperature and turns sigmoidal as desorption sets in. That trend needs constants that vary with temperature, or a loss that spares oxide bound in islands. The reaction probabilities are model values. Their ratio $s_1/s_0=10$ was chosen to make the inflection plain and is not a measured property. Of the effects sized here at 873 K, clustering moves the inflection coverage most, by about 0.04, against 0.002 for desorption and 0.005 for the second layer. This order depends on the assumed constants: the desorption shift is proportional to $\nu$ and would reach 0.22 for $\nu=10^{17}$ s$^{-1}$. Real islands may be larger or more compact than those of the lattice model, and the shift will then differ. Production oxides are grown at far higher pressure. If the reaction probabilities stayed the same, $t^*$ would scale as $1/P$ and fall to about $4\times10^{-5}$ s at 1 Torr. The first layer would then be complete while the gas was still being admitted, and the assumption of constant pressure would fail altogether. The criterion is therefore meant for low-pressure studies of the first 0.3 nm. Even there it must be read with the corrections for desorption, second-layer growth and gas admission, and with clustering in mind. It says nothing about the later thickening of a gate oxide. The values used in this section are collected in the numerical output below.

\section*{Computed results}
\begin{verbatim}
O2 pressure: 1.0e-07 Torr; gas temperature: 300 K
surface temperature: 873 K
reaction probabilities s0, s1, s2: 0.01, 0.1, 0.001
Si lattice constant: 0.543 nm
O2 flux: 3.585e+13 1/(cm2 s)
surface Si density: 6.783e+14 1/cm2
full first layer, equivalent SiO2 thickness: 0.31 nm
k0: 5.286e-04 1/s; k1: 5.286e-03 1/s; K: 5.814e-03 1/s
inflection coverage, formula: 0.4500; integrated: 0.4500
inflection time, formula: 396.0 s; integrated: 396.0 s
dose at inflection: 3.96e-05 Torr s
peak coverage rate: 1.599e-03 1/s; peak/initial: 3.025
peak reaction probability per O2: 0.03025
peak/initial rate for k1/k0 = 1.2: 1.0083
peak/initial rate for k1/k0 = 2.0: 1.1250
time (s), coverage, coverage without catalysis (k1 = 0):
  100  0.067  0.051
  200  0.167  0.100
  400  0.456  0.191
  600  0.743  0.272
  800  0.904  0.345
  1000  0.968  0.411
desorption energy: 3.4 eV; prefactor: 1e+15 1/s
SiO desorption constant kd: 2.36e-05 1/s
inflection coverage with desorption: 0.4478
final coverage with desorption: 0.9960
temperature where desorption removes the sigmoid: 989 K
second-layer constant k2: 5.29e-05 1/s
inflection coverage of total uptake with second layer: 0.4550
gas inlet time: 5 s; delay of inflection: 5.0 s
inflection coverage with gas inlet: 0.4500
false inflection for k1/k0 = 0.5: at 33 s, coverage 0.015
lattice simulation, peak coverage, peak rate (1/s), peak time (s):
  random partners:    0.45  1.60e-03  397
  nearest neighbours: 0.41  1.26e-03  420
\end{verbatim}
